# Why adaptive refinement can lose to a uniform grid: a program that tests the result

```python
# Result under test: for a periodic analytic integrand a uniform grid converges
# exponentially; Gauss panels of equal width do so too, at a lower rate; joining
# panels of unequal width in general leaves an algebraic error. Adaptive bisection of fixed
# order therefore wins only for features narrow compared with the zone.
# Symbols: f(theta) = 1/(z + 2 t cos theta), z = omega + i eta, zone [0, 2 pi);
# G = zone average of f; lam = root of lam + 1/lam = -z/t inside the unit circle;
# a = -ln|lam| = distance of the poles of f from the real theta axis, which is
# the feature half-width in theta only when a is small; m = Gauss nodes per panel;
# tol = relative error allowed in G. Energies are in hartree.
import heapq
import itertools
from math import factorial, log, pi
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
HOP, OMEGA = 0.05, 0.06
SPEED = np.sqrt(4 * HOP**2 - OMEGA**2)


def chain(eta):
    """Integrand, its exact zone average, and the inner root lam."""
    z = OMEGA + 1j * eta
    roots = np.roots([1, z / HOP, 1])
    lam = roots[np.argmin(abs(roots))]
    return (lambda th: 1 / (z + 2 * HOP * np.cos(th))), 1 / (z + 2 * HOP * lam), lam


def gauss_unit(m):
    x, w = np.polynomial.legendre.leggauss(m)
    return (x + 1) / 2, w / 2


def uniform(f, n):
    return f(2 * pi * np.arange(n) / n).mean()


def panel_integrals(f, edges, m):
    x, w = gauss_unit(m)
    width = np.diff(edges)
    return width * (f(edges[:-1, None] + width[:, None] * x) @ w)


def smallest_uniform(f, G, tol):
    """Smallest grid whose true error meets tol, found by direct sums."""
    def bad(n):
        return abs(uniform(f, n) / G - 1) > tol
    high = 8
    while bad(high):
        high *= 2
    low = high // 2
    while high - low > 1:
        mid = (low + high) // 2
        low, high = (mid, high) if bad(mid) else (low, mid)
    return high


def doubling_uniform(f, tol):
    """Nested grids doubled until two agree; all points used number n."""
    n, old, new = 16, uniform(f, 8), uniform(f, 16)
    while abs(new - old) > tol * abs(new):
        n *= 2
        old, new = new, uniform(f, n)
    return n


def adaptive(f, exact, m, tol):
    """Greedy bisection. Returns all evaluations at self-stop, the nodes on the
    halves of all tested panels when the true error first meets tol, and the tested panels."""
    x, w = gauss_unit(m)
    ticket = itertools.count()

    def rule(left, width):
        return width * (w @ f(left + width * x))

    def panel(left, width, coarse):
        half = width / 2
        v1, v2 = rule(left, half), rule(left + half, half)
        return (-abs(v1 + v2 - coarse), next(ticket), left, half, v1, v2)

    heap = [panel(s, pi, rule(s, pi)) for s in (0.0, pi)]
    heapq.heapify(heap)
    evaluations, bare = 6 * m, None
    value = sum(p[4] + p[5] for p in heap)
    estimate = -sum(p[0] for p in heap)
    while True:
        error = abs(value / exact - 1)
        if bare is None and error <= tol:
            bare = 2 * m * len(heap)
        if estimate <= tol * abs(value):
            break
        bad, _, left, half, v1, v2 = heapq.heappop(heap)
        value -= v1 + v2
        estimate += bad
        for child in (panel(left, half, v1), panel(left + half, half, v2)):
            value += child[4] + child[5]
            estimate -= child[0]
            heapq.heappush(heap, child)
        evaluations += 4 * m
        assert len(heap) < 5000
    assert error <= tol
    return evaluations, bare, len(heap)


# Exact average and Fourier coefficients against adaptive library quadrature
f, G, lam = chain(0.05)
a = -log(abs(lam))
for n in (0, 3):
    parts = [quad(lambda th: part(f(th)) * np.cos(n * th), 0, 2 * pi,
                  epsabs=1e-10, epsrel=1e-11, limit=200)[0] / (2 * pi)
             for part in (np.real, np.imag)]
    assert abs(complex(*parts) / (G * lam**n) - 1) < 1e-8
print(f"hopping t = {HOP} hartree, omega = {OMEGA} hartree, v = {SPEED:.4f} hartree")
print(f"eta = 0.05 hartree: a = {a:.4f} rad, G = {G.real:.4f} {G.imag:+.4f}i 1/hartree")

# Alias formulas for the uniform grid and for equal Gauss panels
f2, G2, lam2 = chain(0.02)
for n in range(5, 61, 5):
    assert abs(uniform(f2, n) / G2 - 1 - 2 * lam2**n / (1 - lam2**n)) < 1e-12
for m in (2, 4):
    x, w = gauss_unit(m)
    for count in (6, 11, 16):
        direct = panel_integrals(f2, np.linspace(0, 2 * pi, count + 1), m).sum()
        alias = sum(2 * (w @ np.cos(2 * pi * l * x)) * lam2**(l * count)
                    for l in range(1, 80))
        assert abs(direct / (2 * pi * G2) - 1 - alias) < 1e-12
    print(f"alias factor S_1 of the {m}-node Gauss panel = {w @ np.cos(2*pi*x):.3e}")


# Unequal widths: the half zone from 'start' has panels half as wide as the rest
def two_widths(start, count):
    return np.concatenate([np.linspace(start, start + pi, 2 * count + 1),
                           np.linspace(start + pi, start + 2 * pi, count + 1)[1:]])


def third_derivative(point, radius=0.3, samples=64):
    phase = np.exp(2j * pi * np.arange(samples) / samples)
    return 6 / radius**3 * np.mean(f(point + radius * phase) / phase**3)


C2 = factorial(2)**4 / (5 * factorial(4)**3)
jump = third_derivative(1.5 * pi) - third_derivative(0.5 * pi)
print("relative errors, eta = 0.05 hartree, 2-node Gauss panels (floor ~1e-16)")
print("nodes uniform  equal    unequal  (law)    unequal, mirror joints")
for count in (4, 8, 16, 32, 64):
    nodes, h = 6 * count, pi / count
    e_uni = uniform(f, nodes) / G - 1
    meshes = (np.linspace(0, 2 * pi, 3 * count + 1), two_widths(pi / 2, count),
              two_widths(0.0, count))
    e_equal, e_join, e_mirror = [panel_integrals(f, e, 2).sum() / (2 * pi * G) - 1
                                 for e in meshes]
    law = C2 * h**4 * (1 - 2.0**-4) * jump / (2 * pi * G)
    print(f"{nodes:5d} {abs(e_uni):.2e} {abs(e_equal):.2e} {abs(e_join):.2e} "
          f"{abs(law):.2e} {abs(e_mirror):.2e}")
    if count >= 32:
        # the next term of the expansion is smaller by a factor of order h^2
        assert abs(e_join / law - 1) < (0.03 if count == 32 else 0.01)
        assert max(abs(e_uni), abs(e_equal), abs(e_mirror)) < 1e-12

# Raising the order on one fixed unequal mesh restores exponential convergence
orders = (2, 4, 6, 8)
rise = [abs(panel_integrals(f, two_widths(pi / 2, 4), m).sum() / (2 * pi * G) - 1)
        for m in orders]
assert all(new < 0.1 * old for old, new in zip(rise, rise[1:]))
print("12 unequal panels, relative error at m = 2, 4, 6, 8:",
      " ".join(f"{e:.1e}" for e in rise))

# Best grading near a single pole 1/(x - i b): widths ~ (distance to pole)^s
M4 = 4
K4 = factorial(M4)**4 / ((2 * M4 + 1) * factorial(2 * M4)**2)
b, reach, panels = 0.01, pi / 2, 60
top = np.arcsinh(reach / b)
dense = b * np.sinh(np.linspace(-top, top, 40001))
graded = {}
for s in (0.8, 1.0, 1.2):
    density = (dense**2 + b**2)**(-s / 2)
    steps = (density[1:] + density[:-1]) / 2 * np.diff(dense)
    cumulative = np.concatenate([[0], np.cumsum(steps)])
    edges = np.interp(np.linspace(0, cumulative[-1], panels + 1), cumulative, dense)
    exact = np.log((edges[1:] - 1j * b) / (edges[:-1] - 1j * b))
    graded[s] = abs(panel_integrals(lambda x: 1 / (x - 1j * b), edges, M4) - exact).sum()
law = K4 * (2 * top)**(2 * M4 + 1) / panels**(2 * M4)
assert graded[1.0] < min(graded[0.8], graded[1.2])
assert abs(graded[1.0] / law - 1) < 0.03
print(f"single pole, height {b} rad, {panels} panels, m = 4, summed panel errors:")
print("  width exponent", ", ".join(f"{s}: {e:.2e}" for s, e in graded.items()),
      f"; law {law:.2e}")

# Cost against feature width at fixed tolerance
TOL = 1e-8
etas = [0.05, 0.02, 0.01, 0.005, 0.002, 0.001, 1e-4, 1e-5]
print(f"evaluations for relative error {TOL:.0e}; eta in hartree, a in rad")
print("(min, bare: true error known; dbl, tot: self-stopping)")
print("eta      a        unif-min unif-dbl m4-tot m4-bare m8-tot m8-bare")
rows, widths, panel_lines = [], [], []
for eta in etas:
    f, G, lam = chain(eta)
    a, centre = -log(abs(lam)), abs(np.angle(lam))
    n_min, n_dbl = smallest_uniform(f, G, TOL), doubling_uniform(f, TOL)
    # rounding near a sharp peak blurs the threshold by a small part of n_min
    assert abs(n_min - log(2 / TOL) / a) <= 1 + 2e-4 * n_min
    tot4, bare4, tested = adaptive(f, 2 * pi * G, 4, TOL)
    tot8, bare8, _ = adaptive(f, 2 * pi * G, 8, TOL)
    rows.append((n_min, n_dbl, tot4, bare4, tot8, bare8))
    widths.append(a)
    print(f"{eta:<8.5f} {a:.6f} {n_min:8d} {n_dbl:8d} {tot4:6d} {bare4:7d} "
          f"{tot8:6d} {bare8:7d}")
    if eta <= 1e-3:
        assert abs(a * SPEED / eta - 1) < 1e-3
    if a < 0.1:
        L = 2 * (np.arcsinh(centre / a) + np.arcsinh((pi - centre) / a))
        best = L * (K4 * L / (2 * pi * TOL))**(1 / (2 * M4))
        # bisection offers only widths in powers of two, so it exceeds the optimum
        assert 0.9 < tested / best < 1.7
        panel_lines.append(f"  eta {eta:.5f} hartree: L = {L:.2f}, "
                           f"bisection {tested}, optimal law {best:.1f}")
print("panels at self-stop, m = 4, against the optimal-mesh law")
print("\n".join(panel_lines))

cost = np.array(rows)
for label, col, ref in (("m=4 self-stopping", 2, 1), ("m=4 true error known, half-panels charged", 3, 0),
                        ("m=8 self-stopping", 4, 1), ("m=8 true error known, half-panels charged", 5, 0)):
    wins = cost[:, col] < cost[:, ref]
    assert not wins[0] and wins[-1]
    first = np.flatnonzero(~wins)[-1] + 1
    print(f"{label}: adaptive wins from eta = {etas[first]} hartree "
          f"({etas[first]*HARTREE_EV:.4f} eV), a/2pi = {widths[first]/(2*pi):.5f}")

# Cost against tolerance at fixed feature width
f, G, lam = chain(0.005)
a = -log(abs(lam))
print(f"eta = 0.005 hartree, m = 4; 8 ln2 / a = {8*log(2)/a:.1f} points")
print("tolerance unif-min unif-dbl m4-tot m4-bare panels")
ladder = []
for power in (2, 1, 0, -1, -2):
    tol = TOL * 256.0**power
    n_min, n_dbl = smallest_uniform(f, G, tol), doubling_uniform(f, tol)
    total, bare, tested = adaptive(f, 2 * pi * G, 4, tol)
    ladder.append((n_min, n_dbl, total, bare, tested))
    print(f"{tol:.2e} {n_min:9d} {n_dbl:8d} {total:6d} {bare:7d} {tested:6d}")
assert abs(ladder[3][4] / ladder[2][4] - 2) < 0.2
assert abs(ladder[3][0] - ladder[2][0] - 8 * log(2) / a) < 1.5
assert ladder[0][3] < ladder[0][0]
assert ladder[-1][2] > ladder[-1][1]
print("verified")
```

Output:

```
hopping t = 0.05 hartree, omega = 0.06 hartree, v = 0.0800 hartree
eta = 0.05 hartree: a = 0.5555 rad, G = 2.8209 -9.2308i 1/hartree
alias factor S_1 of the 2-node Gauss panel = 2.406e-01
alias factor S_1 of the 4-node Gauss panel = 1.068e-03
relative errors, eta = 0.05 hartree, 2-node Gauss panels (floor ~1e-16)
nodes uniform  equal    unequal  (law)    unequal, mirror joints
   24 3.24e-06 6.10e-04 4.17e-04 4.33e-04 2.86e-03
   48 5.26e-12 7.80e-07 2.64e-05 2.71e-05 3.32e-05
   96 2.39e-16 1.26e-12 1.69e-06 1.69e-06 4.58e-09
  192 2.39e-16 3.73e-16 1.06e-07 1.06e-07 5.55e-16
  384 3.77e-16 3.33e-16 6.61e-09 6.61e-09 3.51e-16
12 unequal panels, relative error at m = 2, 4, 6, 8: 4.2e-04 1.8e-07 5.7e-10 7.1e-13
single pole, height 0.01 rad, 60 panels, m = 4, summed panel errors:
  width exponent 0.8: 5.07e-09, 1.0: 4.72e-10, 1.2: 6.51e-09 ; law 4.75e-10
evaluations for relative error 1e-08; eta in hartree, a in rad
(min, bare: true error known; dbl, tot: self-stopping)
eta      a        unif-min unif-dbl m4-tot m4-bare m8-tot m8-bare
0.05000  0.555517       35      128    328      96    176      64
0.02000  0.243661       79      256    520     128    368     128
0.01000  0.124148      154      512    696     176    432     144
0.00500  0.062391      307     1024    840     240    560     192
0.00200  0.024993      765     2048   1096     280    688     224
0.00100  0.012499     1530     4096   1272     328    784     256
0.00010  0.001250    15292    32768   1832     512   1136     384
0.00001  0.000125   152911   524288   2520     576   1520     544
panels at self-stop, m = 4, against the optimal-mesh law
  eta 0.00500 hartree: L = 15.31, bisection 53, optimal law 45.0
  eta 0.00200 hartree: L = 18.97, bisection 69, optimal law 57.2
  eta 0.00100 hartree: L = 21.74, bisection 80, optimal law 66.7
  eta 0.00010 hartree: L = 30.95, bisection 115, optimal law 99.2
  eta 0.00001 hartree: L = 40.16, bisection 158, optimal law 133.0
m=4 self-stopping: adaptive wins from eta = 0.005 hartree (0.1361 eV), a/2pi = 0.00993
m=4 true error known, half-panels charged: adaptive wins from eta = 0.005 hartree (0.1361 eV), a/2pi = 0.00993
m=8 self-stopping: adaptive wins from eta = 0.01 hartree (0.2721 eV), a/2pi = 0.01976
m=8 true error known, half-panels charged: adaptive wins from eta = 0.01 hartree (0.2721 eV), a/2pi = 0.01976
eta = 0.005 hartree, m = 4; 8 ln2 / a = 88.9 points
tolerance unif-min unif-dbl m4-tot m4-bare panels
6.55e-04       129      512    216      80     14
2.56e-06       218      512    456     112     29
1.00e-08       307     1024    840     240     53
3.91e-11       396     1024   1672     408    105
1.53e-13       485     1024   3336     720    209
verified
```
